\section*{Thermal-wave interference in a layer: surface temperature and blind frequency}

\subsection*{1. Model, conventions, result}

System: a semiconductor die of thickness $L$ on a thick carrier. Where the bond has failed, a gas gap separates the two. Heat enters at the free face of the die, and the temperature of that face is read.

Layer 1 (die) fills $0<x<L$; medium 2 fills $x>L$. Medium $j$ has conductivity $k_j$ and heat capacity per volume $c_j$, both constant. Define
\begin{equation}
\alpha_j=\frac{k_j}{c_j},\qquad e_j=\sqrt{k_jc_j},\qquad \sigma_j=\sqrt{\frac{i\omega}{\alpha_j}}=\frac{1+i}{\mu_j},\qquad \mu_j=\sqrt{\frac{\alpha_j}{\pi f}},
\label{defs}
\end{equation}
with $\omega=2\pi f>0$: diffusivity, effusivity, complex wave number, thermal diffusion length. Square roots have positive real part. From the definitions,
\begin{equation}
k_j\sigma_j=e_j\sqrt{i\omega}.
\label{ks}
\end{equation}

Premises for both routes:
\begin{itemize}
\item heat flows along $x$, by linear conduction;
\item the flux is absorbed at $x=0$, and no other heat crosses that face;
\item temperature and heat flux are continuous at $x=L$;
\item medium 2 is a half-space.
\end{itemize}
The oscillating flux is the real part of $Qe^{i\omega t}$ with $Q>0$. The oscillating surface temperature is the real part of $Te^{i\omega t}$. A negative phase of $T$ is a lag. The mean flux and its temperature rise separate off by linearity.

To be shown:
\begin{equation}
T=\frac{Q}{k_1\sigma_1}\,\frac{1+Re^{-2\sigma_1L}}{1-Re^{-2\sigma_1L}},\qquad R=\frac{e_1-e_2}{e_1+e_2}.
\label{main}
\end{equation}
With $e_1>0$ and $e_2\ge0$, $-1<R\le1$. The value $e_2=0$ stands for an insulated back face.

The phase contrast $\Delta$ is the phase of $T$ minus that of an infinitely thick layer 1. The latter has $T=Q/(k_1\sigma_1)$ and phase $-\pi/4$. With
\begin{equation}
X=\frac{2L}{\mu_1},\qquad z=Re^{-2\sigma_1L}=Re^{-X}e^{-iX},
\label{z}
\end{equation}
$\Delta$ is the argument of $(1+z)/(1-z)$. To be shown as well: for $R\neq0$ and $X>0$, $\Delta=0$ if and only if $X=n\pi$, $n=1,2,\dots$ The first zero defines the blind frequency
\begin{equation}
f_b=\frac{\pi\alpha_1}{4L^2}.
\label{fb}
\end{equation}
It follows from $X=\pi$, that is $\mu_1=2L/\pi$, put into $f=\alpha_1/(\pi\mu_1^2)$.

\subsection*{2. Route A: matching harmonic solutions}

\textbf{Step A1: equation.} Put $T_j(x,t)=\theta_j(x)e^{i\omega t}$ into $c_j\partial_tT_j=k_j\partial_x^2T_j$:
\begin{equation}
\theta_j''=\sigma_j^2\theta_j .
\end{equation}
In the layer both exponentials are allowed. In medium 2 the temperature must stay bounded as $x\to\infty$, which removes the growing one:
\begin{equation}
\theta_1=Ae^{-\sigma_1x}+Be^{\sigma_1x},\qquad \theta_2=De^{-\sigma_2(x-L)} .
\end{equation}

\textbf{Step A2: interface.} Write $a=Ae^{-\sigma_1L}$ and $b=Be^{\sigma_1L}$. Continuity of temperature and of the flux $-k\theta'$ gives
\begin{equation}
a+b=D,\qquad k_1\sigma_1(a-b)=k_2\sigma_2D .
\end{equation}
Eliminate $D$ and use Eq.~(\ref{ks}); the factor $\sqrt{i\omega}$ cancels:
\begin{equation}
e_1(a-b)=e_2(a+b)\quad\Rightarrow\quad b=\frac{e_1-e_2}{e_1+e_2}\,a=Ra .
\end{equation}
So $R$ is the ratio of returning to arriving temperature wave at the interface. It is real and free of frequency. In terms of the first constants,
\begin{equation}
B=RAe^{-2\sigma_1L}=zA .
\end{equation}

\textbf{Step A3: surface.} The flux into the layer at $x=0$ is $Q$:
\begin{equation}
k_1\sigma_1(A-B)=Q\quad\Rightarrow\quad A=\frac{Q}{k_1\sigma_1(1-z)} .
\end{equation}
The denominator is not zero, since $|z|=|R|e^{-X}<1$. The surface temperature is
\begin{equation}
T=A+B=\frac{Q}{k_1\sigma_1}\,\frac{1+z}{1-z},
\end{equation}
which is Eq.~(\ref{main}).

\textbf{Step A4: phase.} Multiply numerator and denominator by $1-z^*$:
\begin{equation}
\frac{1+z}{1-z}=\frac{1-|z|^2+2i\,\mathrm{Im}\,z}{|1-z|^2} .
\label{split}
\end{equation}
The real part is positive because $|z|<1$. So $\Delta$ lies between $-\pi/2$ and $\pi/2$, and
\begin{equation}
\tan\Delta=\frac{2\,\mathrm{Im}\,z}{1-|z|^2}=-\frac{2Re^{-X}\sin X}{1-R^2e^{-2X}} .
\label{phase}
\end{equation}
For $R\ne0$ this vanishes if and only if $\sin X=0$. With $X>0$: $X=n\pi$, and $X=\pi$ comes first.

\subsection*{3. Route B: heat pulse, images, superposition}

\textbf{Step B1: scaled depth.} Let $\xi=x/\sqrt{\alpha_1}$ in the layer, $\eta=(x-L)/\sqrt{\alpha_2}$ in medium 2, and $\ell=L/\sqrt{\alpha_1}$. Take $e_2>0$ first. Both heat equations become $\partial_tT=\partial_s^2T$ with $s=\xi$ or $\eta$. The flux is $-e_1\partial_\xi T_1$ in the layer and $-e_2\partial_\eta T_2$ beyond it. The kernel
\begin{equation}
g(s,t)=\frac{e^{-s^2/4t}}{\sqrt{\pi t}},\qquad \int_0^\infty g\,ds=1,
\end{equation}
solves $\partial_tg=\partial_s^2g$. It is even in $s$, so its slope $g'=\partial_sg$ vanishes at $s=0$.

\textbf{Step B2: image fields.} At $t=0$ the surface receives energy $J$ per area; the body starts at zero temperature. Try
\begin{equation}
T_1=\frac{J}{e_1}\sum_{n=0}^{\infty}\left[R^ng(2n\ell+\xi,t)+R^{n+1}g(2(n+1)\ell-\xi,t)\right],
\label{T1}
\end{equation}
\begin{equation}
T_2=\frac{J}{e_1}(1+R)\sum_{n=0}^{\infty}R^ng((2n+1)\ell+\eta,t),
\label{T2}
\end{equation}
with $R$ still free, $|R|\le1$. For each $t>0$ the Gaussian factors let the sums be differentiated term by term. Check the conditions.

\emph{Surface.} For $t>0$ the slope at $\xi=0$ telescopes to zero:
\begin{equation}
\sum_{n=0}^{\infty}\left[R^ng'(2n\ell)-R^{n+1}g'(2(n+1)\ell)\right]=g'(0)=0 .
\end{equation}

\emph{Initial energy.} As $t\to0$, every term except $g(\xi,t)$ vanishes in the body. Since $c_1dx=e_1d\xi$, this term carries the energy $e_1(J/e_1)\int_0^\infty g\,d\xi=J$, and it gathers at $\xi=0$.

\emph{Temperature at the interface.} At $\xi=\ell$, $\eta=0$ both fields equal $(J/e_1)(1+R)\sum R^ng((2n+1)\ell,t)$.

\emph{Flux at the interface.} Term by term the condition is
\begin{equation}
e_1(1-R)=e_2(1+R)\quad\Rightarrow\quad R=\frac{e_1-e_2}{e_1+e_2} .
\end{equation}
This fixes the image weights. By the uniqueness theorem for bounded solutions of the heat equation, applied from any $t>0$ on and with the stated initial pulse, these are the fields. For $e_2=0$ the back face passes no flux; Eq.~(\ref{T1}) with $R=1$ meets this, and $T_2$ is not needed.

\textbf{Step B3: surface response.} Set $\xi=0$ and $J=1$:
\begin{equation}
h(t)=\frac{1}{e_1\sqrt{\pi t}}\left[1+2\sum_{n=1}^{\infty}R^ne^{-n^2\ell^2/t}\right].
\label{h}
\end{equation}

\textbf{Step B4: superposition.} Let the flux be $Qe^{pt}$ with $p=s_0+i\omega$, $s_0>0$, running since the far past. Adding pulse responses gives a surface temperature $Qe^{pt}H(p)$ with
\begin{equation}
H(p)=\int_0^\infty h(\tau)e^{-p\tau}d\tau .
\end{equation}
Each term needs the integral
\begin{equation}
K(a)=\int_0^\infty\frac{e^{-p\tau-a^2/4\tau}}{\sqrt{\pi\tau}}\,d\tau=\frac{2}{\sqrt\pi}\int_0^\infty e^{-pu^2-a^2/4u^2}du,\qquad a\ge0 .
\end{equation}
For real $p>0$ and $a>0$, differentiate with respect to $a$ and substitute $u=a/(2\sqrt p\,v)$. The two exponents change places, and
\begin{equation}
\frac{dK}{da}=-\frac{2}{\sqrt\pi}\int_0^\infty\frac{a}{2u^2}e^{-pu^2-a^2/4u^2}du=-\sqrt p\,K .
\end{equation}
The Gaussian integral gives $K(0)=1/\sqrt p$. Hence
\begin{equation}
K(a)=\frac{e^{-a\sqrt p}}{\sqrt p} .
\label{K}
\end{equation}
Both sides are analytic for $\mathrm{Re}\,p>0$, so Eq.~(\ref{K}) holds there too.

\textbf{Step B5: sum.} Put $a=2n\ell$. Sum and integral may be exchanged, because the integrals of the absolute values are at most $e^{-2n\ell\sqrt{s_0}}/\sqrt{s_0}$, which have a finite sum. Then
\begin{equation}
H(p)=\frac{1}{e_1\sqrt p}\left[1+2\sum_{n=1}^{\infty}\left(Re^{-2\ell\sqrt p}\right)^n\right]=\frac{1}{e_1\sqrt p}\,\frac{1+Re^{-2\ell\sqrt p}}{1-Re^{-2\ell\sqrt p}} .
\end{equation}
Now let $s_0\to0$: the oscillation has been switched on ever more slowly. At $p=i\omega$, $\ell\sqrt p=\sigma_1L$ and $e_1\sqrt p=k_1\sigma_1$, so $T=QH(i\omega)$ is Eq.~(\ref{main}).

\textbf{Step B6: phase.} The image sum is $S=1+2\sum_{n\ge1}z^n$. Its imaginary part is
\begin{equation}
\mathrm{Im}\,S=-2\sum_{n=1}^{\infty}R^ne^{-nX}\sin nX=-\frac{2Re^{-X}\sin X}{1-2Re^{-X}\cos X+R^2e^{-2X}} .
\label{poisson}
\end{equation}
The denominator is $|1-z|^2>0$. The real part, $1+2\,\mathrm{Re}[z/(1-z)]=(1-|z|^2)/|1-z|^2$, is positive. So the phase contrast vanishes if and only if $\sin X=0$. At $X=n\pi$ every image contributes a real term.

\subsection*{4. What each route assumes}

\textbf{Both.} The premises of Section 1: one-dimensional linear conduction, constant properties, surface absorption, no other surface exchange, perfect contact at $x=L$, half-space behind.

\textbf{Route A.}
\begin{itemize}
\item A harmonic state is postulated; how it arises is not asked.
\item The temperature is bounded at large depth.
\item The interface enters through the ratio $b/a$. This ratio may be complex and may depend on $\omega$. Steps A3 and A4 then stand unchanged up to the first form in Eq.~(\ref{phase}), if its modulus does not exceed 1.
\end{itemize}

\textbf{Route B.}
\begin{itemize}
\item The body starts at zero temperature, and the uniqueness theorem is used.
\item The image weights $R^n$ are constants in time. This needs an interface whose reflection does not depend on frequency.
\item The harmonic state is the limit of a slowly growing one.
\end{itemize}

Route A extends to a gap with thermal resistance (Section 6). Route B yields in addition the pulse response, Eq.~(\ref{h}).

\subsection*{5. Depth range of phase measurements}

Let the detector signal be proportional to the surface oscillation, with a positive real factor. Its phase is then that of $T$. This is the premise under which the results apply to photothermal radiometry and lock-in thermography.

\textbf{Contrast of two interfaces.} Put $y=Re^{-X}$. The function $2y/(1-y^2)$ has derivative $2(1+y^2)/(1-y^2)^2>0$ for $|y|<1$. By Eq.~(\ref{phase}), two places with equal $L$ and different $R$ therefore have equal phase if and only if $\sin X=0$. At $f_b$ the phase does not tell them apart.

\textbf{Sign.} For $0<X<\pi$, $\Delta$ has the sign of $-R$. For $\pi<X<2\pi$ it has the sign of $R$. At fixed frequency the sign identifies the kind of interface for depths
\begin{equation}
0<L<\frac{\pi\mu_1}{2} .
\end{equation}
This is the depth range set by the blind condition.

\textbf{Size.} Since $|\mathrm{Im}\,z|\le|z|\le e^{-X}$, Eq.~(\ref{phase}) and $\tan(2\arctan y)=2y/(1-y^2)$ give
\begin{equation}
|\Delta|\le2\arctan e^{-X} .
\label{bound}
\end{equation}
At and beyond $X=\pi$ this is at most 4.95 degrees. A contrast $|\Delta|\ge\delta$, with $0<\delta<\pi/2$, requires
\begin{equation}
L\le\frac{\mu_1}{2}\ln\cot\frac{\delta}{2} .
\label{Lmax}
\end{equation}

\textbf{Weak reflection.} To first order in $R$, $\Delta=-2Re^{-X}\sin X$. Its derivative is proportional to $\cos X-\sin X$, so the largest magnitude lies at $X=\pi/4$. As $X\propto\sqrt f$, this is the frequency $f_b/16$.

\textbf{Amplitude.} At $f_b$, $z=-Re^{-\pi}$. Relative to a thick layer the amplitude is $(1-Re^{-\pi})/(1+Re^{-\pi})$. For $R=1$ this is 0.917. The amplitude keeps a contrast where the phase has none.

\subsection*{6. Model die with a gas gap}

\textbf{Gap as a load.} Let the gap have thickness $d$ and conductivity $k_g$, and let it store no heat. It passes the flux $q$ with a temperature drop $qd/k_g$. The carrier surface behind it oscillates with $q/(k_2\sigma_2)$. At $x=L$ the layer therefore obeys
\begin{equation}
\frac{a+b}{k_1\sigma_1(a-b)}=\frac{d}{k_g}+\frac{1}{k_2\sigma_2} .
\end{equation}
Multiply by $k_1\sigma_1$ and use $\sigma_1=(1+i)X/(2L)$:
\begin{equation}
\frac{a+b}{a-b}=w=\frac{e_1}{e_2}+\beta X(1+i),\qquad \beta=\frac{k_1d}{2Lk_g},
\end{equation}
\begin{equation}
\Gamma=\frac ba=\frac{w-1}{w+1} .
\label{Gamma}
\end{equation}
$\Gamma$ replaces $R$. As $\mathrm{Re}\,w>0$, $|\Gamma|<1$, and $\tan\Delta=2\,\mathrm{Im}\,z/(1-|z|^2)$ holds with $z=\Gamma e^{-(1+i)X}$. With $w=u+iv$,
\begin{equation}
\mathrm{Re}\,\Gamma=\frac{u^2+v^2-1}{(u+1)^2+v^2},\qquad \mathrm{Im}\,\Gamma=\frac{2v}{(u+1)^2+v^2} .
\end{equation}
Limits: $\beta X\to\infty$ gives $\Gamma\to1$, the insulated back. $\beta X\to0$ gives the bonded value $R$.

\textbf{Parameters.} The die has $L=$ 100 $\mu$m. All other inputs are assumed values of the model:
\begin{itemize}
\item die: $k_1=$ 100 W/(m K), $c_1=$ 1.6 × 10⁶ J/(m$^3$ K);
\item carrier: $k_2=$ 300 W/(m K), $c_2=$ 3 × 10⁶ J/(m$^3$ K);
\item gap: $d=$ 5 $\mu$m, $k_g=$ 0.03 W/(m K).
\end{itemize}
They give $f_b=$ 4910 Hz, $R=$ $-0.407$ for the bonded die, and $\beta=$ 83.3.

\textbf{Phase contrast.} $\Delta$ in degrees, for the bonded die, an insulated back ($R=1$) and the gap:

\begin{center}
\begin{tabular}{ccccc}
$X$ & $f$ (Hz) & bonded & insulated & gap\\ \hline
$\pi/4$ & 307 & $15.20$ & $-39.15$ & $-38.07$\\
$\pi/2$ & 1230 & $9.67$ & $-23.49$ & $-23.31$\\
$3\pi/4$ & 2760 & $3.13$ & $-7.70$ & $-7.70$\\
$\pi$ & 4910 & 0 & 0 & $-0.02$\\
$3\pi/2$ & 1.10 × 10⁴ & $-0.42$ & $1.03$ & $1.03$
\end{tabular}
\end{center}

The bonded and insulated columns change sign across $X=\pi$, as Section 5 requires.

\textbf{Shifted blind point.} Gap and bonded die have equal phase where their two $\Delta$ agree. Near $X=\pi$ this happens at a frequency 0.17 percent above $f_b$. The complex $\Gamma$ causes the shift.

\textbf{Second blind point.} The contrast between gap and bonded die has another zero at $X=$ 0.0980, or $f=$ 4.78 Hz.  An insulated back has no such zero, by the monotonic dependence on $R$ shown in Section 5.

\textbf{Range at fixed frequency.} Take $f=f_b$ and an assumed phase resolution of 1 degree. Eq.~(\ref{Lmax}) bounds the depth by 151 $\mu$m. Between $L=\pi\mu_1/2$ and this bound a resolvable $\Delta$ has the reversed sign.

\subsection*{7. Problems with solutions}

\textbf{1.} \emph{Insulated back: find $T$ and its phase as $f\to0$.}
Here $R=1$, so $T=(Q/k_1\sigma_1)\coth\sigma_1L$ and $\tan\Delta=-\sin X/\sinh X$. As $X\to0$, $\Delta\to-\pi/4$ and the phase of $T$ tends to $-\pi/2$. In this limit $T\to Q/(i\omega c_1L)$: the layer acts as one heat capacity.

\textbf{2.} \emph{Back face held at constant temperature: the same question.}
Let $e_2\to\infty$, so $R\to-1$. Then $T=(Q/k_1\sigma_1)\tanh\sigma_1L$ and $\tan\Delta=\sin X/\sinh X$. As $X\to0$, $\Delta\to\pi/4$, the phase of $T$ tends to zero and $T\to QL/k_1$: the layer acts as a resistance.

\textbf{3.} \emph{A die with the $k_1$ and $c_1$ of Section 6 and an insulated back has its first blind frequency at 2000 Hz. Find its thickness.}
Solve Eq.~(\ref{fb}) for $L$:
\begin{equation}
L=\frac12\sqrt{\frac{\pi\alpha_1}{f_b}} .
\end{equation}
The result is 157 $\mu$m. The reflection coefficient does not enter.

\textbf{4.} \emph{Where are the higher blind frequencies?}
$X=n\pi$ and $X\propto\sqrt f$ give $f_n=n^2f_b$. By Eq.~(\ref{bound}), the contrast near the $n$-th zero is bounded by a value that tends to $2e^{-n\pi}$ for large $n$.